Dear colleague,

For nondegenerate electrons scattered elastically by acoustic phonons through an unscreened deformation potential, the Lei--Ting balance equations give a low-field resistivity that is $32/(9\pi)$ times the Boltzmann value, with the same scattering rate in both. The derivation below starts from the Hamiltonian and ends with numbers for a model of n-type germanium, so that you can see which assumption produces the factor.

The premises are these. There are $N_e$ electrons in a volume $V$, with density $n=N_e/V$, in one isotropic parabolic valley of mass $m$. I write $e$ for the signed carrier charge, so $e<0$ for electrons. The field $\mathbf E$ is uniform and constant, and $N_e\to\infty$ at fixed $n$. One phonon branch, with frequency $\Omega_q$ and coupling $M_{\mathbf q}$, stays in equilibrium at the lattice temperature $T$. Its frequency and $|M_{\mathbf q}|^2$ depend on $q=|\mathbf q|$ alone. The coupling is weak enough for second-order perturbation theory.

First I separate the centre of mass. With $\mathbf P=\sum_j\mathbf p_j$ and $\mathbf R=N_e^{-1}\sum_j\mathbf r_j$, define $\mathbf p'_j=\mathbf p_j-\mathbf P/N_e$ and $\mathbf r'_j=\mathbf r_j-\mathbf R$. Since $\sum_j\mathbf p'_j=0$, the cross term in the kinetic energy vanishes:
\begin{equation}
\sum_j\frac{p_j^2}{2m}=\frac{P^2}{2N_em}+\sum_j\frac{p_j'^2}{2m}.
\end{equation}
The field couples through $-N_ee\,\mathbf E\cdot\mathbf R$, so it acts on the centre of mass and not on the relative motion. The electron--electron interaction depends on $\mathbf r'_i-\mathbf r'_j$, so it exerts no net force on $\mathbf P$. The two parts are joined by the phonon coupling
\begin{equation}
H_{ep}=\sum_{\mathbf q}M_{\mathbf q}\,(b_{\mathbf q}+b^\dagger_{-\mathbf q})\,e^{i\mathbf q\cdot\mathbf R}\rho_{\mathbf q},\qquad \rho_{\mathbf q}=\sum_je^{i\mathbf q\cdot\mathbf r'_j}.
\end{equation}
The relative variables obey $[r'_{j\alpha},p'_{l\beta}]=i\hbar\,\delta_{\alpha\beta}(\delta_{jl}-1/N_e)$. The term $1/N_e$ is dropped in the limit $N_e\to\infty$, and the relative variables then act as ordinary electron variables.

Two further premises define the method. The centre of mass has mass $N_em$ and is treated as a classical particle moving steadily, $\mathbf R=\mathbf vt$. The relative motion is in a canonical state at an electron temperature $T_e$. This second premise is the one that will produce the factor.

Now count phonon events. The term with $b_{\mathbf q}$ removes a phonon of energy $\hbar\Omega_q$, and the factor $e^{i\mathbf q\cdot\mathbf vt}$ lowers the energy delivered to the relative motion by $\hbar\mathbf q\cdot\mathbf v$. Absorption therefore adds $\hbar\omega_{\mathbf q}$ to the relative energy, with $\omega_{\mathbf q}=\Omega_q-\mathbf q\cdot\mathbf v$. It also adds $\hbar\mathbf q$ to $\mathbf P$, because $e^{i\mathbf q\cdot\mathbf R}$ shifts $\mathbf P$ by that amount. Emission into the same mode reverses both signs. Let $p_i$ be the canonical probabilities and
\begin{equation}
S(q,\omega)=\sum_{ij}p_i\,|\langle j|\rho_{\mathbf q}|i\rangle|^2\,\delta(E_j-E_i-\hbar\omega).
\end{equation}
Isotropy makes $S$ depend on $q$ alone. Exchanging $i$ and $j$, with $p_j=p_ie^{-(E_j-E_i)/k_BT_e}$, gives $S(q,-\omega)=e^{-\hbar\omega/k_BT_e}S(q,\omega)$. Write $N(x)=1/(e^x-1)$, $N_q=N(\hbar\Omega_q/k_BT)$ and $x=\hbar\omega_{\mathbf q}/k_BT_e$. The golden rule gives the net absorption rate of mode $\mathbf q$,
\begin{equation}
A_{\mathbf q}=\frac{2\pi}{\hbar}|M_{\mathbf q}|^2S(q,\omega_{\mathbf q})\left[N_q-(N_q+1)e^{-x}\right],
\end{equation}
and the bracket equals $(1-e^{-x})[N_q-N(x)]$. The imaginary part of the retarded density response is
\begin{equation}
\mathrm{Im}\,\Pi(q,\omega)=-\pi\left[S(q,\omega)-S(q,-\omega)\right],
\end{equation}
which is odd in $\omega$ and negative for $\omega>0$. Hence
\begin{equation}
A_{\mathbf q}=-\frac2\hbar|M_{\mathbf q}|^2\,\mathrm{Im}\,\Pi(q,\omega_{\mathbf q})\,[N_q-N(x)].
\end{equation}

The force per volume on the electrons is $\mathbf f=V^{-1}\sum\hbar\mathbf q A_{\mathbf q}$. The energy passed to the lattice per volume and time is $w=-V^{-1}\sum\hbar\Omega_qA_{\mathbf q}$. Replacing $\mathbf q$ by $-\mathbf q$ in both sums gives
\begin{equation}
\begin{pmatrix}\mathbf f\\ w\end{pmatrix}=\frac2V\sum_{\mathbf q}|M_{\mathbf q}|^2\begin{pmatrix}\mathbf q\\ \Omega_q\end{pmatrix}\mathrm{Im}\,\Pi(q,\Omega_q+\mathbf q\cdot\mathbf v)\left[N\!\left(\frac{\hbar\Omega_q}{k_BT}\right)-N\!\left(\frac{\hbar(\Omega_q+\mathbf q\cdot\mathbf v)}{k_BT_e}\right)\right].
\label{eq:fw}
\end{equation}

In the steady state $\mathbf P$ is constant. The relative energy is constant too, and phonon events change it per volume at the rate $V^{-1}\sum\hbar(\Omega_q-\mathbf q\cdot\mathbf v)A_{\mathbf q}=-w-\mathbf v\cdot\mathbf f$. The two balance equations follow:
\begin{equation}
ne\mathbf E+\mathbf f=0,\qquad \mathbf v\cdot\mathbf f+w=0.
\label{eq:balance}
\end{equation}
Together they say that the Joule power $ne\mathbf E\cdot\mathbf v$ equals $w$. For a given $\mathbf v$ the second equation fixes $T_e$ and the first then gives the field.

For the linear limit, consider $T_e$ first. At $\mathbf v=0$ every term of $w$ has the sign of $T_e-T$, so $w=0$ requires $T_e=T$, and $w$ rises with $T_e$ there. Reversing $\mathbf v$ and $\mathbf q$ together in (\ref{eq:fw}) shows that $w$ is even and $\mathbf f$ odd in $\mathbf v$. The energy balance then gives $T_e-T=O(v^2)$. Because $\mathbf f$ is odd at any $T_e$, this heating changes it at order $v^3$, and I may set $T_e=T$.

The square bracket in (\ref{eq:fw}) now vanishes at $\mathbf v=0$. To first order it is $-(dN_q/d\Omega_q)\,\mathbf q\cdot\mathbf v$, and $\mathrm{Im}\,\Pi$ can be taken at $\mathbf v=0$. Averaging over directions replaces $\mathbf q(\mathbf q\cdot\mathbf v)$ by $q^2\mathbf v/3$. With the definition $\mathbf f=-nm\mathbf v/\tau_{LT}$,
\begin{equation}
\frac{nm}{\tau_{LT}}=\frac{2}{3V}\sum_{\mathbf q}|M_{\mathbf q}|^2q^2\left[-\mathrm{Im}\,\Pi(q,\Omega_q)\right]\left(-\frac{dN_q}{d\Omega_q}\right).
\label{eq:lin}
\end{equation}
Momentum balance gives the resistivity $\rho_{LT}=m/(ne^2\tau_{LT})$.

From here on I take the density response of free electrons, without screening. With $\varepsilon_k=\hbar^2k^2/2m$, the Fermi function $f_0$ at temperature $T$, and a factor 2 for spin,
\begin{equation}
-\mathrm{Im}\,\Pi(q,\omega)=2\pi\sum_{\mathbf k}\left[f_0(\varepsilon_k)-f_0(\varepsilon_{|\mathbf k+\mathbf q|})\right]\delta(\varepsilon_{|\mathbf k+\mathbf q|}-\varepsilon_k-\hbar\omega).
\label{eq:pi}
\end{equation}
In the elastic limit I keep the leading order in $\hbar\Omega_q$. The difference of Fermi functions becomes $\hbar\Omega_q(-f_0')$, and $-dN_q/d\Omega_q$ becomes $k_BT/\hbar\Omega_q^2$. Equation (\ref{eq:lin}) turns into
\begin{equation}
\frac{nm}{\tau_{LT}}=\frac{4\pi k_BT}{3V}\sum_{\mathbf k\mathbf q}\frac{|M_{\mathbf q}|^2q^2}{\Omega_q}\,(-f_0')\,\delta(\varepsilon_{|\mathbf k+\mathbf q|}-\varepsilon_k).
\label{eq:el}
\end{equation}

The momentum relaxation rate of one electron has the same ingredients. Absorption and emission together contribute $2N_q+1\to2k_BT/\hbar\Omega_q$, so
\begin{equation}
\frac1{\tau(\varepsilon_k)}=\frac{4\pi k_BT}{\hbar^2}\sum_{\mathbf q}\frac{|M_{\mathbf q}|^2}{\Omega_q}(1-\cos\theta)\,\delta(\varepsilon_{|\mathbf k+\mathbf q|}-\varepsilon_k),
\label{eq:tau}
\end{equation}
where $\theta$ is the scattering angle. Energy conservation gives $q^2=2k^2(1-\cos\theta)$. The sum over $\mathbf q$ in (\ref{eq:el}) is therefore $\hbar^2k^2/(2\pi k_BT\,\tau)$. Using $\hbar^2k^2=2m\varepsilon$ and the density of states $g(\varepsilon)\propto\varepsilon^{1/2}$, which includes spin,
\begin{equation}
\frac{n}{\tau_{LT}}=\frac23\int_0^\infty g\,\varepsilon\,(-f_0')\,\frac1{\tau(\varepsilon)}\,d\varepsilon .
\end{equation}
Integration by parts of $n=\int gf_0\,d\varepsilon$ gives $n=\frac23\int g\,\varepsilon(-f_0')\,d\varepsilon$. Hence
\begin{equation}
\frac1{\tau_{LT}}=\left\langle\frac1\tau\right\rangle,\qquad
\langle X\rangle=\frac{\int_0^\infty\varepsilon^{3/2}(-f_0')X\,d\varepsilon}{\int_0^\infty\varepsilon^{3/2}(-f_0')\,d\varepsilon}.
\end{equation}

For comparison, solve the linear Boltzmann equation with this $\tau(\varepsilon)$ and no electron--electron collisions. With $\mathbf u_k=\hbar\mathbf k/m$ it reads $e\mathbf E\cdot\mathbf u_kf_0'=-\delta f/\tau$, so $\delta f=-e\tau\,\mathbf E\cdot\mathbf u_kf_0'$. Averaging the velocity gives
\begin{equation}
\mathbf v=\frac{2}{nV}\sum_{\mathbf k}\mathbf u_k\,\delta f=\frac{e\mathbf E}{m}\,\frac{2}{3n}\int_0^\infty g\,\varepsilon(-f_0')\tau\,d\varepsilon=\frac{e\langle\tau\rangle}{m}\mathbf E .
\end{equation}
The Boltzmann resistivity is thus $\rho_B=m/(ne^2\langle\tau\rangle)$, and
\begin{equation}
\frac{\rho_{LT}}{\rho_B}=\langle\tau\rangle\left\langle\frac1\tau\right\rangle\ge1
\end{equation}
by the Cauchy--Schwarz inequality, with equality when $\tau$ does not depend on energy. The physical difference is visible in $\delta f$. The canonical premise shifts the whole distribution rigidly, $\delta f=-\hbar\mathbf k\cdot\mathbf v\,f_0'$, so the displacement in $\mathbf k$ is $m\mathbf v/\hbar$ at every energy, and the friction rates are averaged. In the Boltzmann solution the first-order displacement in $\mathbf k$ at energy $\varepsilon$ is $e\tau(\varepsilon)\mathbf E/\hbar$, and the times are averaged.

Let the electrons be nondegenerate, so $-f_0'\propto e^{-\varepsilon/k_BT}$, and let $\tau=\tau_T(\varepsilon/k_BT)^s$ with $|s|<5/2$. Then $\langle(\varepsilon/k_BT)^{\pm s}\rangle=\Gamma(5/2\pm s)/\Gamma(5/2)$ and
\begin{equation}
\frac{\rho_{LT}}{\rho_B}=\frac{\Gamma(5/2+s)\,\Gamma(5/2-s)}{\Gamma(5/2)^2}.
\label{eq:ratio}
\end{equation}

For longitudinal acoustic phonons take $\Omega_q=cq$, a deformation potential $D$, a mass density $\rho_m$ and the elastic constant $C_l=\rho_mc^2$. The coupling is $|M_{\mathbf q}|^2=\hbar D^2q/(2\rho_mcV)$. In (\ref{eq:tau}) the product $2N_q|M_{\mathbf q}|^2$ becomes $D^2k_BT/(C_lV)$, independent of angle, so $1-\cos\theta$ averages to 1. The density of final states per volume for one spin is $m^{3/2}\varepsilon^{1/2}/(\sqrt2\,\pi^2\hbar^3)$. Therefore
\begin{equation}
\frac1{\tau(\varepsilon)}=\frac{\sqrt2\,D^2m^{3/2}k_BT}{\pi\hbar^4C_l}\,\varepsilon^{1/2}.
\label{eq:ac}
\end{equation}
This is $s=-1/2$. With $\Gamma(2)=1$, $\Gamma(3)=2$ and $\Gamma(5/2)=3\sqrt\pi/4$, equation (\ref{eq:ratio}) gives
\begin{equation}
\frac{\rho_{LT}}{\rho_B}=\frac{32}{9\pi}.
\end{equation}

The elastic step can be checked without expanding in the phonon energy. Set $k_T=\sqrt{2mk_BT}/\hbar$, $u=q/k_T$ and $y=\hbar\omega/k_BT$. In (\ref{eq:pi}) the delta function fixes the component of $\mathbf k$ along $\mathbf q$, and the Maxwell distribution of that component gives
\begin{equation}
-\mathrm{Im}\,\Pi=\frac{\sqrt\pi\,N_e}{u\,k_BT}\,\sinh\frac y2\;e^{-(u^2+y^2/u^2)/4}.
\end{equation}
At $\omega=\Omega_q$ one has $y=au$ with $a=c\sqrt{2m/k_BT}$, and $-dN_q/d\Omega_q=\hbar/[4k_BT\sinh^2(au/2)]$. Inserting both in (\ref{eq:lin}) and dividing by the limit $a\to0$ yields $1/\tau_{LT}=G(a)\langle1/\tau\rangle$, where $\tau(\varepsilon)$ is the elastic time (\ref{eq:ac}) and
\begin{equation}
G(a)=\frac a{16}\,e^{-a^2/4}\int_0^\infty\frac{u^4e^{-u^2/4}}{\sinh(au/2)}\,du=1-\frac{7a^2}{12}+O(a^4).
\end{equation}
The exponential contributes $-a^2/4$. The hyperbolic sine contributes $-a^2\langle u^2\rangle/24=-a^2/3$, since $\langle u^2\rangle=8$ with weight $u^3e^{-u^2/4}$.

Now the illustration, for a model of n-type germanium at 300 K. The elastic constants are compiled values listed by R{\aa}sander (2015), temperature not stated: $C_{11}=129$ GPa, $C_{12}=48$ GPa and $C_{44}=67$ GPa. For a longitudinal strain along a unit vector $\hat{\mathbf n}$, the cubic elastic constant is $C_{11}\sum_in_i^4+(2C_{12}+4C_{44})\sum_{i<j}n_i^2n_j^2$. The angular averages are $1/5$ for $n_i^4$ and $1/15$ for $n_i^2n_j^2$, so the model takes
\begin{equation}
C_l=\frac{3C_{11}+2C_{12}+4C_{44}}5=150\ \mathrm{GPa}.
\end{equation}
The remaining parameters are assumed: $m=0.2$ free-electron masses, $D=10$ eV and $\rho_m=5000$ kg/m$^3$. The mobilities below belong to this model.

Equation (\ref{eq:ac}) gives $\tau(k_BT)=0.776$ ps. The Boltzmann mobility $|e|\langle\tau\rangle/m$ is 0.513 m$^2$/(V\,s), and the Lei--Ting mobility $|e|/(m\langle1/\tau\rangle)$ is 0.453 m$^2$/(V\,s). Their quotient is $32/(9\pi)=1.132$. The parameter $a$ is 0.0514, and keeping the phonon energy lowers the Lei--Ting resistivity by 0.15\,\%.

If you fit $D$ to a measured acoustic mobility, the choice of equation enters through $\mu\propto D^{-2}$. In this model the Lei--Ting formula returns a deformation potential 0.940 times the one from the Boltzmann formula.

Yours,\\
Anna